# The transverse soft-mode correlation length in high-permittivity films: a program that tests the result

```python
"""
Result under test: with energy density a P^2/2 + g (grad P)^2/2 - E P, the
transverse static correlation length is xi_T = sqrt(g eps0 (eps_s - eps_b)).
g: gradient coefficient; eps_s: static permittivity; eps_b: permittivity with
the soft mode frozen; a = 1/(eps0 (eps_s - eps_b)); b: quartic coefficient.
Also tested: longitudinal length, thin-film permittivity, field tuning.
Lengths are in nm; scaled polarisation is P/eps0 per unit field.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

eps0, q_e, m_e = const.epsilon_0, const.e, const.m_e
hbar, k_B = const.hbar, const.k
g = 1e-10                 # J m^3/C^2
b = 8e9                   # J m^5/C^4, assumed order of magnitude
eps_b = 6.0               # rough
G = g * eps0 * 1e18       # nm^2
MV_cm = 1e8               # V/m


def xi_transverse(eps_s):
    return np.sqrt(G * (eps_s - eps_b))


def xi_longitudinal(eps_s):
    return xi_transverse(eps_s) * np.sqrt(eps_b / eps_s)


def solve_planes(stiffness, gradient, source, spacing, intervals,
                 left=0.0, right=0.0):
    """Solve stiffness*p - gradient*p'' = source on planes, ends fixed."""
    n = intervals - 1
    c = gradient / spacing**2
    bands = np.zeros((3, n))
    bands[0, 1:] = -c
    bands[1] = stiffness + 2 * c
    bands[2, :-1] = -c
    rhs = np.zeros(n) + source
    rhs[0] += c * left
    rhs[-1] += c * right
    return np.r_[left, solve_banded((1, 1), bands, rhs), right]


def lost_fraction(xi, L):
    return 2 * xi / L * np.tanh(L / (2 * xi))


def film_in_plane(eps_s, L):
    return eps_b + (eps_s - eps_b) * (1 - lost_fraction(xi_transverse(eps_s), L))


def film_normal(eps_s, L):
    t = lost_fraction(xi_longitudinal(eps_s), L)
    return 1 / (1 / eps_s + (eps_s - eps_b) * t / (eps_b * eps_s))


def biased_polarisation(eps_s, field):
    a = 1 / (eps0 * (eps_s - eps_b))
    return brentq(lambda P: a * P + b * P**3 - field, 0, 1.01 * field / a,
                  xtol=1e-15, rtol=1e-13)


def tuned(eps_s, field):
    """Small-signal permittivity and transverse length (nm) under bias."""
    a = 1 / (eps0 * (eps_s - eps_b))
    curvature = a + 3 * b * biased_polarisation(eps_s, field)**2
    return eps_b + 1 / (eps0 * curvature), np.sqrt(g / curvature) * 1e9


def crossover_field(eps_s):
    a = 1 / (eps0 * (eps_s - eps_b))
    return 4 / 3 * a * np.sqrt(a / (3 * b))


# Decay length from Fourier inversion of the static response
for eps_s in (300.0, 20000.0):
    xi = xi_transverse(eps_s)

    def response(z):
        return quad(lambda q: 1 / (1 / (eps_s - eps_b) + G * q * q),
                    0, np.inf, weight='cos', wvar=z, limlst=200)[0]
    decay = xi / np.log(response(xi) / response(2 * xi))
    assert abs(decay / xi - 1) < 1e-4
assert abs(xi_transverse(300.0) - 0.5) < 0.05
assert abs(xi_transverse(20000.0) - 4.0) < 0.5

# TiO2 film: rough permittivities, chosen thickness and plane spacing
eps_c, eps_a, L, d = 170.0, 90.0, 9.0, 0.3
field = 0.1 * MV_cm
A = 1 / (eps_c - eps_b)
xi_T, xi_L = xi_transverse(eps_c), xi_longitudinal(eps_c)

# In-plane field: numerical profile against the closed form
p = solve_planes(A, G, 1.0, L / 6000, 6000)
eps_numeric = eps_b + trapezoid(p, dx=L / 6000) / L
eps_plane = film_in_plane(eps_c, L)
assert abs(eps_numeric / eps_plane - 1) < 1e-4

# Lowest clamped mode by diagonalisation
n = 1500
h = L / n
lowest = eigh_tridiagonal(np.full(n - 1, A + 2 * G / h**2),
                          np.full(n - 2, -G / h**2), eigvals_only=True,
                          select='i', select_range=(0, 0))[0]
mode_ratio = np.sqrt(1 + (np.pi * xi_T / L)**2)
assert abs(np.sqrt(lowest / A) / mode_ratio - 1) < 1e-6

# Normal field: coupled polarisation and Poisson equations, mean field one
mesh = np.linspace(0, L, 1501)
guess = np.zeros((4, mesh.size))
guess[2], guess[3] = -mesh, -1.0


def coupled(z, y):
    return np.vstack((y[1], (A * y[0] + y[3]) / G, y[3], y[1] / eps_b))


def ends(y0, y1):
    return np.array([y0[0], y1[0], y0[2], y1[2] + L])


sol = solve_bvp(coupled, ends, mesh, guess, tol=1e-5, max_nodes=20000)
assert sol.success
eps_norm = film_normal(eps_c, L)
middle, face = sol.sol(L / 2), sol.sol(0.0)
assert abs((middle[0] - eps_b * middle[3]) / eps_norm - 1) < 1e-3
face_ratio = eps_norm / eps_b
assert abs(-face[3] / face_ratio - 1) < 1e-3
# Longitudinal decay length read from the coupled solution
mid_p = middle[0]
decay = xi_L / np.log((mid_p - sol.sol(xi_L)[0]) / (mid_p - sol.sol(2 * xi_L)[0]))
assert abs(decay / xi_L - 1) < 2e-3

# Discrete planes: decay length and film permittivities


def lattice_length(xi):
    return d / (2 * np.arcsinh(d / (2 * xi)))


for xi in (xi_T, xi_L):
    chain = solve_planes(G / xi**2, G, 0.0, d, 60, left=1.0)
    assert abs(d / np.log(chain[1] / chain[2]) / lattice_length(xi) - 1) < 1e-8
planes = int(round(L / d))
p = solve_planes(A, G, 1.0, d, planes)
eps_plane_lattice = eps_b + trapezoid(p, dx=d) / L
p = solve_planes(A + 1 / eps_b, G, 1 / eps_b, d, planes)
eps_norm_lattice = L / trapezoid((1 - p) / eps_b, dx=d)

# Field tuning: nonlinear profile solved by Newton iteration
for eps_s, bias in ((300.0, MV_cm), (20000.0, 0.1 * MV_cm)):
    a = 1 / (eps0 * (eps_s - eps_b))
    P0 = biased_polarisation(eps_s, bias)
    eps_t, xi_t = tuned(eps_s, bias)
    step = xi_t * 1e-9 / 100
    P = np.full(1201, P0)
    P[0] = P0 * (1 + 1e-4)
    for _ in range(8):
        curvature = (P[2:] - 2 * P[1:-1] + P[:-2]) / step**2
        residual = a * P[1:-1] + b * P[1:-1]**3 - g * curvature - bias
        P -= solve_planes(a + 3 * b * P[1:-1]**2, g, residual, step, 1200)
    measured = xi_t / np.log((P[100] - P0) / (P[200] - P0))
    assert abs(measured / xi_t - 1) < 1e-3
    dE = 1e-4 * bias
    slope = (biased_polarisation(eps_s, bias + dE)
             - biased_polarisation(eps_s, bias - dE)) / (2 * dE)
    assert abs((eps_b + slope / eps0) / eps_t - 1) < 1e-5
for eps_s in (300.0, 20000.0, eps_c):
    ratio = tuned(eps_s, crossover_field(eps_s))[1] / xi_transverse(eps_s)
    assert abs(ratio * np.sqrt(2) - 1) < 1e-8

# Leakage over and through a rough 1 eV barrier
barrier, T = 1.0 * q_e, 300.0
kappa = np.sqrt(2 * m_e * barrier) / hbar
log10_tunnel = -2 * kappa * L * 1e-9 / np.log(10)
k_in = np.sqrt(2 * m_e * 5 * q_e) / hbar / kappa
e = np.exp(-kappa * L * 1e-9)
matching = np.array([[1, -1, -e, 0], [-1j * k_in, 1, -e, 0],
                     [0, e, 1, -1], [0, -e, 1, -1j * k_in]], complex)
t_amp = np.linalg.solve(matching, np.array([-1, -1j * k_in, 0, 0]))[3]
# The exponential estimate omits a prefactor of order one
assert abs(2 * np.log10(abs(t_amp)) - log10_tunnel) < 1.0
x0 = barrier / (k_B * T)
integral = quad(lambda x: np.log1p(np.exp(-x)), x0, x0 + 40, epsabs=0)[0]
J = q_e * m_e * (k_B * T)**2 / (2 * np.pi**2 * hbar**3) * integral
richardson = 4 * np.pi * q_e * m_e * k_B**2 / const.h**3
assert abs(J / (richardson * T**2 * np.exp(-x0)) - 1) < 1e-6

# Metal screening: potential drop of an exponentially decaying field
screen, eps_metal, eps_ox = 0.05, 1.0, 3.9
drop = quad(lambda z: np.exp(-z / screen) / eps_metal, 0, 40 * screen)[0]
assert abs(drop / (screen / eps_metal) - 1) < 1e-6
eot_metal = 2 * eps_ox * screen / eps_metal

temp_slope, T_hot, breakdown = -1e-3, 400.0, 1.0 * MV_cm
eps_hot = eps_c * (1 + temp_slope * (T_hot - T))

print(f"Gradient coefficient g: {g:.1e} J m^3/C^2")
print(f"Assumed quartic coefficient b: {b:.1e} J m^5/C^4")
print(f"Background permittivity (rough): {eps_b:.0f}")
for eps_s in (300.0, 20000.0):
    print(f"Model permittivity {eps_s:.0f}:")
    print(f"  stiffness a: {1 / (eps0 * (eps_s - eps_b)):.3e} J m/C^2")
    print(f"  transverse length: {xi_transverse(eps_s):.3f} nm")
    print(f"  same, gradient energy without half: "
          f"{np.sqrt(2) * xi_transverse(eps_s):.3f} nm")
    print(f"  longitudinal length: {xi_longitudinal(eps_s):.4f} nm")
    print(f"  field reducing length by sqrt 2: "
          f"{crossover_field(eps_s) / MV_cm:.5f} MV/cm")
    for bias in (0.1, 1.0):
        et, xt = tuned(eps_s, bias * MV_cm)
        print(f"  at {bias:.1f} MV/cm: permittivity {et:.1f}, length {xt:.3f} nm")
print(f"TiO2 film: thickness {L:.1f} nm, plane spacing {d:.1f} nm")
print(f"Rough permittivity along c, across c: {eps_c:.0f}, {eps_a:.0f}")
print(f"Mean field: {field / MV_cm:.2f} MV/cm; voltage across film: "
      f"{field * L * 1e-9:.3f} V")
print(f"Transverse length: {xi_T:.3f} nm")
print(f"Longitudinal length: {xi_L:.4f} nm")
print(f"Lost fraction t, transverse: {lost_fraction(xi_T, L):.4f}")
print(f"Lost fraction t, longitudinal: {lost_fraction(xi_L, L):.4f}")
print(f"Film permittivity, in-plane field: {eps_plane:.1f}")
print(f"Film permittivity, normal field: {eps_norm:.1f}")
print(f"Clamped mode frequency rise: {100 * (mode_ratio - 1):.2f} %")
print(f"Capacitance, normal field: "
      f"{eps0 * eps_norm / (L * 1e-9) * 100:.2f} uF/cm2")
print(f"EOT without dead layers: {eps_ox * L / eps_c:.3f} nm")
print(f"EOT with dead layers: {eps_ox * L / eps_norm:.3f} nm")
print(f"Field at face, normal case: {face_ratio * field / MV_cm:.2f} MV/cm")
print("Neglected effects for the TiO2 film:")
print(f"  lattice transverse length: {lattice_length(xi_T):.3f} nm")
print(f"  lattice longitudinal length: {lattice_length(xi_L):.3f} nm")
print(f"  lattice permittivity, in-plane field: {eps_plane_lattice:.1f}")
print(f"  lattice permittivity, normal field: {eps_norm_lattice:.1f}")
print(f"  lattice EOT: {eps_ox * L / eps_norm_lattice:.3f} nm")
print(f"  metal screening length (rough): {screen:.2f} nm")
print(f"  EOT added by two metal electrodes: {eot_metal:.2f} nm")
for bias in (0.1, 1.0):
    et, xt = tuned(eps_c, bias * MV_cm)
    print(f"  at {bias:.1f} MV/cm: permittivity {et:.1f}, length {xt:.3f} nm")
print(f"  transverse length for P across c: {xi_transverse(eps_a):.3f} nm")
print(f"  rough permittivity slope: {100 * temp_slope:.1f} % per K")
print(f"  transverse length at {T_hot:.0f} K: {xi_transverse(eps_hot):.3f} nm")
print(f"  rough breakdown field / mean field: {breakdown / field:.0f}")
print(f"  barrier {barrier / q_e:.1f} eV, free-electron mass: "
      f"log10 tunnelling {log10_tunnel:.1f}")
print(f"  thermionic current at {T:.0f} K: {J * 1e-4:.1e} A/cm2")
print("all tests passed")
```

Printed output:

```
Gradient coefficient g: 1.0e-10 J m^3/C^2
Assumed quartic coefficient b: 8.0e+09 J m^5/C^4
Background permittivity (rough): 6
Model permittivity 300:
  stiffness a: 3.842e+08 J m/C^2
  transverse length: 0.510 nm
  same, gradient energy without half: 0.722 nm
  longitudinal length: 0.0722 nm
  field reducing length by sqrt 2: 0.64802 MV/cm
  at 0.1 MV/cm: permittivity 288.4, length 0.500 nm
  at 1.0 MV/cm: permittivity 114.3, length 0.310 nm
Model permittivity 20000:
  stiffness a: 5.649e+06 J m/C^2
  transverse length: 4.208 nm
  same, gradient energy without half: 5.950 nm
  longitudinal length: 0.0729 nm
  field reducing length by sqrt 2: 0.00116 MV/cm
  at 0.1 MV/cm: permittivity 419.8, length 0.605 nm
  at 1.0 MV/cm: permittivity 93.8, length 0.279 nm
TiO2 film: thickness 9.0 nm, plane spacing 0.3 nm
Rough permittivity along c, across c: 170, 90
Mean field: 0.10 MV/cm; voltage across film: 0.090 V
Transverse length: 0.381 nm
Longitudinal length: 0.0716 nm
Lost fraction t, transverse: 0.0847
Lost fraction t, longitudinal: 0.0159
Film permittivity, in-plane field: 156.1
Film permittivity, normal field: 118.5
Clamped mode frequency rise: 0.88 %
Capacitance, normal field: 11.66 uF/cm2
EOT without dead layers: 0.206 nm
EOT with dead layers: 0.296 nm
Field at face, normal case: 1.97 MV/cm
Neglected effects for the TiO2 film:
  lattice transverse length: 0.391 nm
  lattice longitudinal length: 0.101 nm
  lattice permittivity, in-plane field: 155.1
  lattice permittivity, normal field: 84.6
  lattice EOT: 0.415 nm
  metal screening length (rough): 0.05 nm
  EOT added by two metal electrodes: 0.39 nm
  at 0.1 MV/cm: permittivity 168.8, length 0.380 nm
  at 1.0 MV/cm: permittivity 113.1, length 0.308 nm
  transverse length for P across c: 0.273 nm
  rough permittivity slope: -0.1 % per K
  transverse length at 400 K: 0.361 nm
  rough breakdown field / mean field: 10
  barrier 1.0 eV, free-electron mass: log10 tunnelling -40.0
  thermionic current at 300 K: 1.7e-10 A/cm2
all tests passed
```
